# Yamaguchi's estimator of magnetic coupling from broken-symmetry and high-spin energies, part 2

How well does Yamaguchi's estimator $J_Y$ give the coupling of two magnetic centres A and B? It is tested here in solvable models. The local spins are $S_A,S_B$, spin operators are in units of $\hbar$, $\mathbf S=\mathbf S_A+\mathbf S_B$, and energies are in eV unless marked otherwise. The convention is

$$
H_{\rm spin}=E_0-2J\,\mathbf S_A\cdot\mathbf S_B, \tag{1}
$$

with $J<0$ antiferromagnetic. Its levels $E(S)$ of total spin $S$ obey

$$
E(S)-E(S-1)=-J[S(S+1)-(S-1)S]=-2JS. \tag{4}
$$

HS is the high-spin state, with spin $S_{\max}=S_A+S_B$. BS is the broken-symmetry state, with opposite local spins. From their energies,

$$
J_Y=\frac{E_{\rm BS}-E_{\rm HS}}
{\langle\mathbf S^2\rangle_{\rm HS}-\langle\mathbf S^2\rangle_{\rm BS}}. \tag{2}
$$

For the product state $|S_A,S_A\rangle|S_B,-S_B\rangle$,

$$
\langle\mathbf S^2\rangle_{\rm BS}=(S_A-S_B)^2+S_A+S_B,\qquad
\langle\mathbf S^2\rangle_{\rm HS}-\langle\mathbf S^2\rangle_{\rm BS}=4S_AS_B. \tag{5}
$$

For a BS determinant with $m$ unpaired electrons per centre, equal numbers of up and down spins, magnetic overlaps $s_k$ and fully paired cores,

$$
\langle\mathbf S^2\rangle_{\rm HS}-\langle\mathbf S^2\rangle_{\rm BS}
=m^2+\sum_{k=1}^m s_k^2. \tag{7}
$$

Let the normalized spin-$S$ component of BS have weight $w_S$ and energy $E'_S$. With $g_S=S_{\max}(S_{\max}+1)-S(S+1)$ and $J'_S=(E'_S-E_{\rm HS})/g_S$ for $S<S_{\max}$,

$$
J_Y=\frac{\sum_{S<S_{\max}}w_Sg_SJ'_S+w_{S_{\max}}\delta}
{\sum_{S<S_{\max}}w_Sg_S},\qquad
\delta=E'_{S_{\max}}-E_{\rm HS}. \tag{8}
$$

In both models below $\delta=0$. If $E_S$ is the lowest exact energy of spin $S$ and $E_{\rm HS}=E_{S_{\max}}$,

$$
J_Y\ge\frac{\sum_{S<S_{\max}}w_S(E_S-E_{S_{\max}})}
{\sum_{S<S_{\max}}w_Sg_S}. \tag{9}
$$

The first model has two electrons in real orthonormal orbitals $a$ and $b$, one on each centre, with zero one-electron energy and hopping element $-t$, $t>0$. The nonzero two-electron integrals are $(aa|aa)=(bb|bb)=U$ and $(ab|ab)=K$, with its index permutations, and $U>2K\ge0$. HS is the triplet with one electron in each orbital; its energy $E_{\rm HS}=-K$ is also the exact triplet energy $E_T$.

The Heisenberg pair in the numerical output has $S_A=1$, $S_B=3/2$, $J=-0.01$ eV and $E_0=0$.

**Lemma 4.** Among determinants with one spin-up and one spin-down electron in real orbitals, the lowest has the energy

$$
E_{\rm BS}(s)=-2ts+\left(\frac U2+K\right)s^2 \tag{10}
$$

at its minimum over $0\le s\le1$, where $s$ is the overlap of the two orbitals.

*Proof.* Let the spin-up orbital be $u=\cos\theta_1\,a+\sin\theta_1\,b$ and the spin-down orbital $v=\sin\theta_2\,a+\cos\theta_2\,b$. Their overlap is $s=\sin(\theta_1+\theta_2)$. Put $y=\cos(\theta_1-\theta_2)$. The one-electron energy is

$$
-t(\sin2\theta_1+\sin2\theta_2)=-2tsy .
$$

The probability that both electrons are on one centre is

$$
\cos^2\theta_1\sin^2\theta_2+\sin^2\theta_1\cos^2\theta_2
=\tfrac12(1-\cos2\theta_1\cos2\theta_2)=\tfrac12(1+s^2-y^2).
$$

The last step uses $\cos2\theta_1\cos2\theta_2=\frac12[\cos2(\theta_1+\theta_2)+\cos2(\theta_1-\theta_2)]=y^2-s^2$. This probability multiplies $U$. The densities $u^2$ and $v^2$ contain the product $ab$ with coefficients $\sin2\theta_1$ and $\sin2\theta_2$, which adds $K\sin2\theta_1\sin2\theta_2=K(s^2+y^2-1)$. Electrons of opposite spin have no further exchange term. Altogether

$$
E=-2tsy+\left(\frac U2+K\right)s^2-\left(\frac U2-K\right)y^2+\frac U2-K .
$$

Changing the sign of $v$ changes the signs of $s$ and $y$ together and leaves $E$ unchanged. If $sy<0$, reversing the sign of $y$ alone lowers $E$. It is therefore enough to take $s,y\ge0$. Since $U>2K$, $E$ is concave in $y$, and its minimum lies at $y=0$ or $y=1$. At $y=0$ the energy is at least $U/2-K>0$. At $y=1$ it is (10), which is negative for small positive $s$. The minimum therefore has $y=1$. ∎

The derivative of (10) is $-2t+(U+2K)s$. Hence

$$
s=\frac{2t}{U+2K},\qquad E_{\rm BS}=-\frac{2t^2}{U+2K}
\qquad(2t\le U+2K). \tag{11}
$$

For larger $t$ the minimum is at the end point $s=1$. By (7) with $m=1$ the denominator is $1+s^2$, so

$$
J_Y=\frac{E_{\rm BS}+K}{1+s^2}
=\frac{K-2t^2/(U+2K)}{1+4t^2/(U+2K)^2}
\qquad(2t\le U+2K). \tag{12}
$$

The two terms of the numerator compete. Direct exchange favours parallel spins, and delocalization, which the Pauli principle forbids in the triplet, favours antiparallel spins.

### Comparison with the exact gap

The even singlets are built from the covalent and ionic functions

$$
\chi_c=\frac{a(1)b(2)+b(1)a(2)}{\sqrt2},\qquad
\chi_i=\frac{a(1)a(2)+b(1)b(2)}{\sqrt2}.
$$

The exchange integral gives $\chi_c$ the energy $K$. It also couples the two ionic configurations, which gives $\chi_i$ the energy $U+K$. Hopping turns $a(1)a(2)$ into $-t[b(1)a(2)+a(1)b(2)]=-\sqrt2\,t\,\chi_c$, and likewise $b(1)b(2)$, so the coupling of $\chi_i$ to $\chi_c$ is $-2t$. The lower root of this two-state problem is

$$
E_S=K+\frac U2-\sqrt{\frac{U^2}{4}+4t^2}. \tag{13}
$$

The odd ionic singlet has energy $U-K>K\ge E_S$ and is not the lowest. The exact singlet–triplet gap is

$$
G=E_S-E_T=2K+\frac U2-\sqrt{\frac{U^2}{4}+4t^2}. \tag{14}
$$

**Proposition.** $2J_Y$ equals the energy of the singlet projected from BS minus the triplet energy, and

$$
2J_Y-G=\sqrt{U^2+16t^2}\;\frac{(s-r)^2}{(1+s^2)(1+r^2)},\qquad
r=\frac{2t}{U/2+\sqrt{U^2/4+4t^2}} . \tag{15}
$$

*Proof.* At the minimum $y=1$, so $\theta_1=\theta_2=\theta$ and $s=\sin2\theta$. Symmetrizing $u(1)v(2)$ in the two positions leaves $(\chi_c+s\chi_i)/\sqrt2$. The energy of this singlet, after normalization, is

$$
E'_0=\frac{K-4ts+(U+K)s^2}{1+s^2}.
$$

Adding $K=-E_T$ gives

$$
E'_0-E_T=\frac{2K-4ts+(U+2K)s^2}{1+s^2}
=\frac{2[E_{\rm BS}(s)+K]}{1+s^2}=2J_Y .
$$

The exact lower singlet is proportional to $\chi_c+r\chi_i$. The ionic row of its eigenvalue equation reads $-2t+(U+K)r=E_Sr$, which with (13) gives the stated $r$. The upper singlet is orthogonal to it, hence proportional to $-r\chi_c+\chi_i$. The squared overlap of the projected singlet with the upper one is $(s-r)^2/[(1+s^2)(1+r^2)]$. The excess energy is this weight times the spacing of the two roots, $\sqrt{U^2+16t^2}$. ∎

The error is quadratic in $s-r$, the error of the ionic amplitude. For $t\ll U$ and $K\ll U$,

$$
s\simeq\frac{2t}{U}\left(1-\frac{2K}{U}\right),\qquad
r\simeq\frac{2t}{U}\left(1-\frac{4t^2}{U^2}\right),
$$

and the leading error is

$$
2J_Y-G\simeq\frac{16t^2}{U^3}\left(\frac{2t^2}{U}-K\right)^2. \tag{16}
$$

For $K=0$ the orders can be compared directly. With $x=t^2/U^2$,

$$
\frac{2J_Y}{U}=-\frac{4x}{1+4x}=-4x+16x^2-64x^3+256x^4-\cdots,
$$

$$
\frac GU=\frac{1-\sqrt{1+16x}}2=-4x+16x^2-128x^3+1280x^4-\cdots .
$$

The two agree through order $t^4/U^3$, and their difference is

$$
2J_Y-G=\frac{64t^6}{U^5}\left(1-16\frac{t^2}{U^2}+\cdots\right).
$$

At $t/U=0.03$ the bracket is 0.9856 to the order shown. The ratio of the computed difference to $64t^6/U^5$ is 0.9858.

### Three numerical cases

The parameters are round values and describe no particular substance. Exact levels mean exact for the model. The figures agree with the numerical output below, in which the BS energy was minimized over independent real rotations of the two orbitals.

**Antiferromagnetic case:** $t=0.25$, $U=4$, $K=0$ eV. From (11), $s=0.5/4=0.125$ and $E_{\rm BS}=-0.125/4=-0.03125$ eV. The spin expectation value is $1-s^2=0.9844$, and

$$
J_Y=\frac{-0.03125}{2-0.9844}\ {\rm eV}=-0.03077\ {\rm eV}=-248.2\ {\rm cm^{-1}} .
$$

Half the exact gap is $-0.03078$ eV. The unrounded values differ by about 0.02 % of the exact one.

**Ferromagnetic case:** $K=0.05$ eV with the same $t$ and $U$. Now $E_{\rm BS}=-0.03049$ eV lies above $E_{\rm HS}=-0.05$ eV. The denominator is 1.01487, so $J_Y=0.019512/1.01487=0.01923$ eV, or 155.1 cm⁻¹. Half the exact gap is 0.01922 eV. The sign of $J$ has followed the order of the two energies.

**Strong overlap:** $t=1$, $U=3$, $K=0$ eV. Here $s=0.667$, $\langle\mathbf S^2\rangle_{\rm BS}=0.556$ and $E_{\rm BS}=-0.667$ eV. Then $J_Y=-0.667/1.444=-0.462$ eV, against $-0.500$ eV for half the exact gap. The estimate is 8 % too small in magnitude relative to the exact value. A fixed denominator of 1, correct for zero overlap, would give $-0.667$ eV. A fixed denominator of 2, correct for full overlap, would give $-0.333$ eV. The spin expectation value places the denominator between these ends.

### The closed-shell limit

When $2t\ge U+2K$, the minimum of (10) has $s=1$. The two orbitals coincide, $\langle\mathbf S^2\rangle_{\rm BS}=0$, and BS has become a closed-shell singlet determinant. Then

$$
J_Y=\frac12\left(-2t+\frac U2+2K\right).
$$

For $t=U=1$ eV and $K=0$ this is $-0.75$ eV. Expanding (14) for $t\gg U$ gives $G/2\simeq K+U/4-t-U^2/(32t)$, so the estimator exceeds half the exact gap by $U^2/(32t)$ to leading order, and this error, measured in units of $U$, vanishes as $t/U\to\infty$. In this regime $2J_Y$ still estimates a singlet–triplet gap, but there are no separate local spins for a Heisenberg Hamiltonian to describe.

### Two centres of spin one

Let each centre have two orbitals, 1 and 2, and two electrons. Hopping $-t$ connects like orbitals on the two centres. On each centre the repulsion is $U$ within an orbital and $U'=U-2J_H$ between orbitals. The exchange integral is $J_H>0$; it favours parallel spins on a centre and also moves pairs between its orbitals. There are no two-electron integrals between centres.

Take a BS determinant with spin-up orbitals $u_1,u_2$ and spin-down orbitals $v_1,v_2$, each pair formed as before with a common angle $\theta$ and overlap $s=\sin2\theta$. The contributions to its energy are as follows.

- Hopping gives $-2ts$ for each of the two orbital pairs, together $-4ts$.
- Opposite spins in like orbitals share a centre with probability $s^2/2$. The two such pairs give $Us^2$.
- Opposite spins in unlike orbitals likewise give $U's^2$.
- Parallel spins share a centre with probability $\cos^4\theta+\sin^4\theta=1-s^2/2$. The two such pairs give $2(U'-J_H)(1-s^2/2)$.

In the HS state both centres have parallel spins, so $E_{\rm HS}=2(U'-J_H)$. The terms in $U's^2$ cancel in the sum, and with $\Delta=U+J_H$

$$
E_{\rm BS}-E_{\rm HS}=-4ts+\Delta s^2 .
$$

The minimum, for $2t\le\Delta$, is at $s=2t/\Delta$ and equals $-4t^2/\Delta$. The denominator (7) with $m=2$ is $4+2s^2$. Hence, within this family of determinants,

$$
J_Y=-\frac{4t^2/\Delta}{4+2s^2}=-\frac{t^2/\Delta}{1+2t^2/\Delta^2}. \tag{17}
$$

The leading term is also the exact one, provided that $t\ll\Delta$ and that $t^2/\Delta$ is small against $J_H$. The second condition keeps each centre a spin of one, since the lowest local singlets lie only $2J_H$ above the local triplet. To second order in $t$, one electron hops and one returns, so on each centre the process acts on a single spin one-half. Its effect on two spins of one is therefore at most linear in each, and by rotational symmetry it has the form (1). In the BS product state each of the four electrons can hop, at an energy cost

$$
[U+U'+(U'-J_H)]-2(U'-J_H)=U+J_H=\Delta .
$$

The state reached is an eigenstate of the on-site terms, because with three electrons on a centre neither a pair move nor a spin exchange between its orbitals is possible. The second-order shift is thus $-4t^2/\Delta$ for BS and zero for HS, where the Pauli principle blocks every hop. Dividing by $4S_AS_B=4$ gives $J=-t^2/\Delta$.

For $t=0.25$, $U=4$ and $J_H=0.5$ eV, $\Delta=4.5$ eV and $s=1/9$. A minimization over general real orbital rotations, started from localized orbitals, gave $E_{\rm BS}-E_{\rm HS}=4.94444-5.00000=-0.05556$ eV and $\langle\mathbf S^2\rangle_{\rm BS}=1.9753$, in agreement with the formulas. Then

$$
J_Y=\frac{-0.05556}{6-1.9753}\ {\rm eV}=-0.01380\ {\rm eV}=-111.3\ {\rm cm^{-1}} .
$$

The components of BS show the mean (8) at work. Their weights are 0.3375, 0.4999 and 0.1626 for $S=0,1,2$, with $g_0=6$ and $g_1=4$. The projected couplings are $J'_0=-0.01389$ and $J'_1=-0.01372$ eV, so

$$
J_Y=\frac{2.025\,(-0.0138868)+2.000\,(-0.0137195)}{4.025}\ {\rm eV}=-0.01380\ {\rm eV}.
$$

The exact levels do not follow the Landé rule. Read through (4), the gap between $S=1$ and $S=2$ gives $-0.01372$ eV, and the gap between $S=0$ and $S=1$ gives $-0.01501$ eV. No single $J$ reproduces both. Since these energies are exact, the difference between the two readings comes from the Heisenberg form and not from the BS determinant.

The mean of exact couplings in the bound (9) is $-0.01394$ eV. The estimator lies above it, as it must, and is 0.96 % smaller in magnitude. Most of the shortfall comes from the singlet part: $J'_0=-0.01389$ eV stands against an exact $(E_0-E_2)/6=-0.01415$ eV, while $J'_1$ and its exact counterpart are both $-0.01372$ eV to five decimals. At $t=0.125$ eV the relative error falls to 0.25 %. This reduction by nearly four on halving $t$ is consistent with an error proportional to $t^2$.

## Calculated quantities

```
Heisenberg pair: S_A = 1.0, S_B = 1.5, input J = -0.01 eV
  <S^2>_HS = 8.7500, <S^2>_BS = 2.7500
  levels (eV): -0.0500 -0.0200 0.0300
Dimer, antiferromagnetic: t = 0.25, U = 4.0, K = 0.0 eV
  s = 0.12500, <S^2>_BS = 0.98438, <S^2>_HS = 2.00000
  E_BS = -0.031250 eV, E_HS = 0.000000 eV
  E_BS - E_HS = -0.031250 eV, denominator = 1.01562
  J_Y = -0.030769 eV = -248.17 cm^-1
  exact (E_S - E_T)/2 = -0.030776 eV = -248.23 cm^-1
  fixed denominator 1: -0.031250 eV; 2: -0.015625 eV
Dimer, ferromagnetic: t = 0.25, U = 4.0, K = 0.05 eV
  s = 0.12195, <S^2>_BS = 0.98513, <S^2>_HS = 2.00000
  E_BS = -0.030488 eV, E_HS = -0.050000 eV
  E_BS - E_HS = 0.019512 eV, denominator = 1.01487
  J_Y = 0.019226 eV = 155.07 cm^-1
  exact (E_S - E_T)/2 = 0.019224 eV = 155.05 cm^-1
  fixed denominator 1: 0.019512 eV; 2: 0.009756 eV
Dimer, strong overlap: t = 1.0, U = 3.0, K = 0.0 eV
  s = 0.66667, <S^2>_BS = 0.55556, <S^2>_HS = 2.00000
  E_BS = -0.666667 eV, E_HS = 0.000000 eV
  E_BS - E_HS = -0.666667 eV, denominator = 1.44444
  J_Y = -0.461538 eV = -3722.56 cm^-1
  exact (E_S - E_T)/2 = -0.500000 eV = -4032.77 cm^-1
  fixed denominator 1: -0.666667 eV; 2: -0.333333 eV
Error of 2J_Y over 64 t^6/U^5 at t/U = 0.03: 0.9858
Closed-shell limit, t = 1.0, U = 1.0 eV: s = 1.00000, J_Y = -0.75000 eV
Spin-1 dimer: t = 0.25, U = 4.0, JH = 0.5 eV
  E_BS = 4.944444 eV, E_HS = 5.000000 eV
  <S^2>_BS = 1.97531, <S^2>_HS = 6.00000
  weights S=0,1,2: 0.33750 0.49992 0.16258
  projected J'_0 = -0.0138868, J'_1 = -0.0137195 eV
  J_Y = -0.0138037 eV = -111.334 cm^-1
  exact (E0-E2)/6 = -0.0141510, (E1-E2)/4 = -0.0137215 eV
  exact (E0-E1)/2 = -0.0150100 eV
  exact mean, same weights = -0.0139376 eV; -t^2/(U+JH) = -0.0138889 eV
  relative error of J_Y against exact mean = 0.9610 %
Spin-1 dimer: t = 0.125, U = 4.0, JH = 0.5 eV
  E_BS = 4.986111 eV, E_HS = 5.000000 eV
  <S^2>_BS = 1.99383, <S^2>_HS = 6.00000
  weights S=0,1,2: 0.33437 0.50000 0.16564
  projected J'_0 = -0.0034722, J'_1 = -0.0034615 eV
  J_Y = -0.0034669 eV = -27.962 cm^-1
  exact (E0-E2)/6 = -0.0034895, (E1-E2)/4 = -0.0034616 eV
  exact (E0-E1)/2 = -0.0035452 eV
  exact mean, same weights = -0.0034755 eV; -t^2/(U+JH) = -0.0034722 eV
  relative error of J_Y against exact mean = 0.2492 %
```
